# Donor on-site repulsion estimated from two unrelaxed hydrogenic 1s electrons

In a lightly doped semiconductor without compensating acceptors, each shallow donor holds one electron at low temperature. Suppose that an electron leaves its donor and settles on another neutral donor far away. The first donor is now positively charged, and the second carries two electrons that repel each other. The energy cost of this transfer is the on-site repulsion $U$. It is the gap between the level from which a neutral donor gives up its electron and the level at which it accepts a second one, and so it matters wherever doubly occupied donors take part in hopping or in an impurity band. How large is it compared with the donor binding energy?

## A back-of-envelope bracket

Treat the donor as a hydrogen atom with an electron of effective mass $m^*$ in a medium of relative permittivity $\varepsilon$. Define

$$C=\frac{e^2}{4\pi\varepsilon_0\varepsilon},\qquad a^*=\frac{\hbar^2}{m^*C},\qquad \mathrm{Ry}^*=\frac{C}{2a^*}.$$

Here $a^*$ is the effective Bohr radius and $\mathrm{Ry}^*$ the effective Rydberg. Two electrons a distance $a^*$ apart repel with energy $C/a^*=2\,\mathrm{Ry}^*$, which sets the scale.

If both electrons keep the neutral donor's 1s orbital, the repulsion can be bracketed without a two-electron integral. With lengths in units of $a^*$, the radial probability density is $4r^2e^{-2r}$, so

$$\langle r^2\rangle=4\int_0^\infty r^4e^{-2r}dr=4\cdot\frac{24}{32}=3,\qquad
\left\langle\frac1r\right\rangle=4\int_0^\infty re^{-2r}dr=1.$$

For independent electrons $\langle\mathbf r_1\cdot\mathbf r_2\rangle=0$, hence $\langle r_{12}^2\rangle=6$. Since $x^{-1/2}$ is a convex function of $x$, the mean of $1/r_{12}$ is at least $1/\sqrt6\approx0.41$. It is at most $\langle1/r\rangle=1$, because spreading one charge over spherical shells cannot raise its potential above that of the same charge at the centre. The repulsion of two unrelaxed electrons therefore lies between about $0.8$ and $2\,\mathrm{Ry}^*$. The integral below gives $5/4\,\mathrm{Ry}^*$.

## Model and definition of U

The donor is a fixed charge $+e$ in a host with one isotropic conduction-band valley. The same static $\varepsilon$ screens the donor–electron and electron–electron interactions, which requires $a^*$ to be much larger than the lattice spacing. In a polar host, the binding energy must also be small compared with the optical-phonon energy, so that the lattice can follow the electrons. Short-range corrections to the donor potential and neighbouring donors are left out.

Let $E(N)$ be the ground-state energy with $N$ electrons, measured from the conduction-band edge, with $E(0)=0$. Before the transfer there are two neutral donors; afterwards there is one empty and one doubly occupied donor. Thus

$$U=E(2)+E(0)-2E(1).$$

This refers to infinite separation. At a large finite distance $R$, the two oppositely charged donors attract, and the transfer costs approximately $U-C/R$.

Measure lengths in $a^*$ and energies in $C/a^*=2\,\mathrm{Ry}^*$, called the scaled Hartree. Because $\hbar^2/(m^*a^{*2})=C/a^*$, the two-electron Hamiltonian becomes

$$H=h_1+h_2+\frac1{r_{12}},\qquad h=-\frac12\nabla^2-\frac1r.$$

For $\phi(r)=\pi^{-1/2}e^{-r}$, we have $\nabla^2\phi=(1-2/r)\phi$. Therefore

$$h\phi=\left(-\frac12+\frac1r-\frac1r\right)\phi=-\frac12\phi.$$

This nodeless function is the one-electron ground state, so $E(1)=-1/2$ scaled Hartree, or $-\mathrm{Ry}^*$.

## The unrelaxed repulsion

Put two electrons with opposite spins into $\phi$. The spin state is the antisymmetric singlet and the spatial function is $\phi(r_1)\phi(r_2)$. Its energy is

$$E_0(2)=2E(1)+J,\qquad
J=\iint\frac{\phi(r_1)^2\phi(r_2)^2}{r_{12}}\,d^3r_1\,d^3r_2.$$

The spatial function is a single product, so no separate exchange term appears. Inserting $E_0(2)$ into the definition of $U$ gives the unrelaxed estimate $U_0=J$.

To evaluate $J$, first average $1/r_{12}$ over the angle between the position vectors. With $\mu$ the cosine of that angle,

$$\frac12\int_{-1}^{1}\frac{d\mu}{\sqrt{r_1^2+r_2^2-2r_1r_2\mu}}
=\frac{(r_1+r_2)-|r_1-r_2|}{2r_1r_2}
=\frac1{\max(r_1,r_2)}.$$

The potential energy of one electron in the cloud of the other is then

$$V(r)=\frac1r\int_0^r4s^2e^{-2s}ds+\int_r^\infty4se^{-2s}ds.$$

Integration by parts gives $1-e^{-2r}(1+2r+2r^2)$ for the first integral and $e^{-2r}(1+2r)$ for the second. Hence

$$V(r)=\frac1r-e^{-2r}\left(\frac1r+2+2r\right)+e^{-2r}(1+2r)
=\frac1r-e^{-2r}\left(1+\frac1r\right).$$

Far away this is the potential of a point charge. At the centre it tends to the finite value 1, since the cloud has no concentrated charge there. Averaging $V$ over the second electron gives

$$\begin{aligned}
J&=\int_0^\infty4r^2e^{-2r}V(r)\,dr\\
&=\int_0^\infty4re^{-2r}dr-\int_0^\infty4r^2e^{-4r}dr-\int_0^\infty4re^{-4r}dr\\
&=1-\frac18-\frac14=\frac58.
\end{aligned}$$

One scaled Hartree is $2\,\mathrm{Ry}^*$, so

$$U_0=\frac58\frac{C}{a^*}=\frac54\,\mathrm{Ry}^*.$$

## What the estimate means

The product $\phi(r_1)\phi(r_2)$ is a trial function for the two-electron problem. The variational principle gives $E(2)\le E_0(2)$, while $E(1)$ is known exactly in this model. Therefore $U\le U_0$: the five-quarters result is an upper bound as well as a first-order estimate.

The energy for adding the second electron is

$$E(2)-E(1)=U+E(1)=U-\mathrm{Ry}^*.$$

With $U_0$ in place of $U$, it is $+\mathrm{Ry}^*/4$. The second electron would then lie above the band edge and would lower its energy by leaving. Since it is free to leave, the ground-state energy cannot exceed $E(1)$, and so $U\le\mathrm{Ry}^*$. The estimate violates this condition because it forces the second electron into an orbital suited to a neutral donor.

## First correction: both orbitals swell

Let both electrons use the normalized orbital $\phi_\zeta(r)=(\zeta^3/\pi)^{1/2}e^{-\zeta r}$. Kinetic energies scale as $\zeta^2$ and inverse distances as $\zeta$. At $\zeta=1$, each electron has kinetic energy $1/2$ and attraction energy $-1$, so

$$E(\zeta)=2\left(\frac{\zeta^2}{2}-\zeta\right)+\frac58\zeta
=\zeta^2-\frac{11}{8}\zeta.$$

Setting the derivative to zero gives $\zeta=11/16$ and $E=-121/256$ scaled Hartree. The resulting bound is

$$U\le2\left(1-\frac{121}{256}\right)\mathrm{Ry}^*
=\frac{135}{128}\,\mathrm{Ry}^*\approx1.055\,\mathrm{Ry}^*.$$

The repulsion in the swollen orbital is $(5/8)(11/16)$ scaled Hartree, or $0.859\,\mathrm{Ry}^*$. Deforming the two orbitals away from their one-electron optimum costs $(1-\zeta)^2$ scaled Hartree, or $0.195\,\mathrm{Ry}^*$. Their sum is the bound. A relaxed $U$ thus contains a one-electron cost besides the electron repulsion.

A central charge $+Ze$ shows when the unrelaxed estimate improves. Now $E(1)=-Z^2/2$, and the unrelaxed repulsion is $5Z/8$ because the orbital is smaller by a factor $Z$. With common swelling, $E(\zeta)=\zeta^2-2Z\zeta+5\zeta/8$ has its minimum at $\zeta=Z-5/16$, with value $-(Z-5/16)^2$. Hence

$$U\le Z^2-\left(Z-\frac5{16}\right)^2=\frac58Z-\frac{25}{256}.$$

Common swelling thus lowers the unrelaxed value by the fraction $5/(32Z)$: about 16% for a single donor and 8% for a hydrogenic double donor. The full correction is at least this large, because $U$ lies at or below the bound. A stronger central charge makes the repulsion a smaller perturbation. The single donor is the least favourable integer case.

## Second correction: one electron in, one out

Common swelling still leaves the second electron unbound. A better trial function lets one electron stay close while the other moves out:

$$\Psi=\phi_a(r_1)\phi_b(r_2)+\phi_b(r_1)\phi_a(r_2).$$

It is symmetric in space, as the singlet requires. With the overlap $S=\langle\phi_a|\phi_b\rangle$, its squared norm is $2(1+S^2)$. In $\langle\Psi|H|\Psi\rangle$, the two direct terms give $2(h_a+h_b+J_{ab})$ and the two cross terms give $2(2Sh_{ab}+K_{ab})$. Thus

$$E=\frac{h_a+h_b+2Sh_{ab}+J_{ab}+K_{ab}}{1+S^2}.$$

Each ingredient is an elementary integral. The overlap is

$$S=4(ab)^{3/2}\int_0^\infty r^2e^{-(a+b)r}dr=\frac{8(ab)^{3/2}}{(a+b)^3}.$$

The diagonal one-electron energies are $h_a=a^2/2-a$ and $h_b=b^2/2-b$. For the off-diagonal element, use $h\phi_b=[-b^2/2+(b-1)/r]\phi_b$ and $\langle\phi_a|1/r|\phi_b\rangle=S(a+b)/2$:

$$h_{ab}=\frac S2\left[-b^2+(b-1)(a+b)\right]=\frac S2(ab-a-b).$$

The cloud $\phi_a^2$ has the scaled potential $aV(ar)=1/r-e^{-2ar}(a+1/r)$. Averaging it over $\phi_b^2$ gives the direct repulsion

$$\begin{aligned}
J_{ab}&=4b^3\int_0^\infty r^2e^{-2br}\left[\frac1r-e^{-2ar}\left(a+\frac1r\right)\right]dr\\
&=b-\frac{b^3}{(a+b)^2}-\frac{ab^3}{(a+b)^3}
=\frac{ab(a^2+3ab+b^2)}{(a+b)^3}.
\end{aligned}$$

Finally, $\phi_a\phi_b$ equals $S$ times a normalized 1s density with exponent $(a+b)/2$. Its self-repulsion is therefore

$$K_{ab}=S^2\,\frac58\,\frac{a+b}{2}=\frac{5S^2(a+b)}{16}.$$

Two limits check these formulas. For $a=b=1$, $S=1$, $h_a=h_b=h_{ab}=-1/2$ and $J_{ab}=K_{ab}=5/8$, so $E=(-2+5/4)/2=-3/8$, the unrelaxed energy. For $a=1$ and $b\to0$, the terms $S$, $h_b$, $h_{ab}$, $J_{ab}$ and $K_{ab}$ vanish and $E\to-1/2$. This is a neutral donor with its second electron far away, which confirms $U\le\mathrm{Ry}^*$.

Take the round exponents $a=1.04$ and $b=0.28$. Then, with energies in scaled Hartree,

- $S=0.5466$, $h_a=-0.4992$, $h_b=-0.2408$;
- $h_{ab}=-0.2812$, $J_{ab}=0.2575$, $K_{ab}=0.1232$.

The numerator is $-0.7400-0.3074+0.3807=-0.6667$, and the denominator is $1.2988$. Their quotient is $E=-0.5133$ scaled Hartree, or $-1.0266\,\mathrm{Ry}^*$. This lies below the one-electron energy, so the second electron is bound in this model, and

$$U\le(2-1.0266)\,\mathrm{Ry}^*=0.9734\,\mathrm{Ry}^*.$$

The five-quarters estimate therefore exceeds the model's $U$ by at least 28% of that $U$.

## Comparison with correlated calculations

The in–out function depends on the two radii but not on the angle between the electrons. A more flexible calculation expands the two-electron state in all products of orbitals from a finite Gaussian basis and finds the lowest eigenvalue. This is full configuration interaction within the chosen basis. Combined with the exact $E(1)$, each result is again an upper bound on $U$, apart from rounding:

- s functions: $U\le0.971\,\mathrm{Ry}^*$;
- s and p functions: $U\le0.947\,\mathrm{Ry}^*$;
- s, p and d functions: $U\le0.945\,\mathrm{Ry}^*$.

Products of s functions cannot describe angular correlation. Adding p functions lets the electrons favour opposite sides of the donor and lowers the bound by about $0.024\,\mathrm{Ry}^*$. Adding d functions lowers it by a further $0.002\,\mathrm{Ry}^*$. Higher angular momenta and the incompleteness of the Gaussian sets remain. The small last step suggests that little is missing, but it does not supply a lower bound. An expansion that contains $r_{12}$ explicitly converges to $U=0.9445\,\mathrm{Ry}^*$, which is $0.0008\,\mathrm{Ry}^*$ below the unrounded s,p,d value of $0.9453\,\mathrm{Ry}^*$.

Relative to the s,p,d result, $U_0$ is 32% too high. The estimate gives the right energy scale, but it has the wrong sign for the second electron's energy relative to the band edge. That energy is the small difference between $U$ and $\mathrm{Ry}^*$, so a moderate relative error in $U$ is enough to reverse it.

## Numbers for a model donor

Choose $m^*=0.20\,m_e$ and $\varepsilon=12$ as round model parameters. The hydrogen radius is multiplied by $\varepsilon/(m^*/m_e)=60$, and the hydrogen binding energy by $(m^*/m_e)/\varepsilon^2=0.20/144$. This gives $a^*=3.175$ nm and $\mathrm{Ry}^*=18.90$ meV. The unrelaxed estimate is

$$U_0=1.25\times18.90\ \text{meV}\approx23.6\ \text{meV}.$$

It places the second electron $23.6-18.9=4.7$ meV above the band edge. Common swelling lowers the bound on $U$ to $1.055\times18.90\approx19.9$ meV, and the in–out function lowers it to $0.9734\times18.90\approx18.4$ meV. The s,p,d calculation gives 17.9 meV and puts the second electron about 1.0 meV below the band edge; the converged values are 17.85 meV and 1.05 meV.

As a test of the units and factors, the one-electron equation was also solved on a radial grid directly in nm and meV. The binding energy and the repulsion of the resulting charge cloud agree with $\mathrm{Ry}^*$ and $U_0$ within the required relative tolerance of $10^{-3}$. The grid gives 18.90 meV for the binding energy and 23.62 meV for the repulsion.

## Using the estimate for real donors

The factor $5/4$ ties a repulsion to a binding energy through a hydrogenic orbital. In Si, Ge and SiC, anisotropic masses and several valleys alter the orbitals and the available two-electron states. The short-range donor potential can also deepen the one-electron level. The link between repulsion and binding energy is then no longer exact, and bounds written in the effective-mass $\mathrm{Ry}^*$ can fail. The condition $U\le E_i$, with $E_i=-E(1)$ the actual ionization energy, holds for any donor potential, because the second electron is free to leave. As a model illustration, add a term $-Ae^{-r/r_0}/r$ with $r_0=0.3a^*$ and $A$ chosen to make $E_i=1.45\,\mathrm{Ry}^*$. The direct repulsion is then $1.21E_i$ and $U=0.93E_i=1.35\,\mathrm{Ry}^*$, above $5/4\,\mathrm{Ry}^*$. This single-valley model does not describe valley effects. If the actual charge cloud is still close to a 1s shape $e^{-r/a_{\mathrm{eff}}}$, with $a_{\mathrm{eff}}$ taken as two thirds of the mean radius, the direct repulsion is approximately $5C/(8a_{\mathrm{eff}})$, because for a given shape the integral is set by the cloud's size.

Donor separation matters too. A 1s orbital with exponent $b$ has mean radius $3/(2b)$ in units of $a^*$. In the in–out function this is about $5.4a^*$ for the outer orbital, against $1.5a^*$ for the neutral donor. Because the two orbitals overlap, this overstates the reach of the outer electron: the mean distance of the farther electron is $4.85a^*$ in the in–out function and $4.0a^*$ in the converged correlated ground state. An isolated-site $U$ can thus cease to describe the doubly occupied donor at separations where neutral donors still overlap weakly. For well-separated hydrogenic donors, $5/4\,\mathrm{Ry}^*$ gives the scale of the transfer energy, but as a bound it is weaker than $U\le\mathrm{Ry}^*$, and it cannot decide whether the second electron is bound.

## Table of computed values

```
INPUTS (round model parameters)
effective mass m*/m_e = 0.20 (no unit)
relative permittivity = 12.0 (no unit)
SCALED INTEGRALS
first part of J = 1.000000 scaled Hartree
second part of J = 0.125000 scaled Hartree
third part of J = 0.250000 scaled Hartree
J = 0.625000 scaled Hartree
U0 = 1.250000 Ry*
unrelaxed E(2) = -0.750000 Ry*
COMMON SWELLING
best exponent = 0.68750 1/a*
E(2) = -0.945313 Ry*
upper bound on U = 1.054687 Ry*
IN-OUT FUNCTION
a = 1.04 1/a*, b = 0.28 1/a*
overlap S = 0.546582 (no unit)
h_a = -0.499200 scaled Hartree
h_b = -0.240800 scaled Hartree
h_ab = -0.281162 scaled Hartree
J_ab = 0.257475 scaled Hartree
K_ab = 0.123235 scaled Hartree
E(2) = -0.513297 scaled Hartree
E(2) = -1.02659 Ry*
upper bound on U = 0.97341 Ry*
FULL CI IN FINITE GAUSSIAN BASES
s: E(2) = -1.0289 Ry*, U = 0.9711 Ry*
s,p: E(2) = -1.0531 Ry*, U = 0.9469 Ry*
s,p,d: E(2) = -1.0547 Ry*, U = 0.9453 Ry*
U0 above s,p,d value by 32.2 percent
WORKED EXAMPLE
a* = 3.175 nm
Ry* = 18.90 meV
U0 = 23.62 meV
unrelaxed E(2)-E(1) = 4.72 meV
U bound, common swelling = 19.93 meV
U bound, in-out function = 18.39 meV
U, s,p,d full CI = 17.86 meV
E(2)-E(1), s,p,d full CI = -1.03 meV
grid check: binding energy = 18.90 meV
grid check: repulsion = 23.62 meV
```
